# Why Unpaired Excitons in a GaAs Quantum Well Condense Dark: test program

```python
# Result under test: short-range interband exchange raises heavy-hole bright
# excitons (M=+1,-1) by Delta and leaves dark ones (M=+2,-2) unshifted, so a
# stable dilute condensate of unpaired excitons is dark, even for Delta < kT.
# Symbols: K = exchange energy of a model cell; phi = in-plane relative
# wavefunction; f_e, f_h = well wavefunctions; Psi = condensate spin matrix
# (electron spin, hole spin); n = density; mu = chemical potential.
# The well exciton is approximated by the product phi*f_e*f_h between hard
# walls, with in-plane hole mass 1/(gamma1+gamma2). Delta, the radiative
# lifetime and the populations are estimates within that model: correlation
# along the growth axis and finite barriers each change Delta severalfold.
# Energies are in meV and lengths in nm unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize

# ---------- exchange from explicit Bloch spinors in a model cell ----------
def cell_orbitals(points=12):
    t = 2*np.pi*np.arange(points)/points
    x, y, z = np.meshgrid(t, t, t, indexing="ij")
    s = 1 + 0.4*(np.cos(x) + np.cos(y) + np.cos(z))
    px = np.sin(x)*(1 + 0.3*(np.cos(y) + np.cos(z)))
    py = np.sin(y)*(1 + 0.3*(np.cos(x) + np.cos(z)))
    pz = np.sin(z)*(1 + 0.3*(np.cos(x) + np.cos(y)))
    s, px, py, pz = [f/np.sqrt(np.mean(f**2)) for f in (s, px, py, pz)]
    o = np.zeros_like(s)
    conduction = [np.array([s, o]), np.array([o, s])]
    plus, minus = px + 1j*py, px - 1j*py
    valence = [np.array([-plus, o])/np.sqrt(2),
               np.array([o, minus])/np.sqrt(2),
               np.array([2*pz, -plus])/np.sqrt(6),
               np.array([minus, 2*pz])/np.sqrt(6)]
    return conduction, valence

def coulomb_kernel(stretch=1.0, points=12):
    g = 2*np.pi*np.fft.fftfreq(points, 1/points)
    gx, gy, gz = np.meshgrid(g/stretch, g, g, indexing="ij")
    g2 = gx**2 + gy**2 + gz**2
    g2[0, 0, 0] = 1.0
    kernel = 4*np.pi/g2
    kernel[0, 0, 0] = 0.0
    return kernel

def overlap_density(a, b):
    return np.sum(np.conj(a)*b, axis=0)

def coulomb(f, g, kernel):
    ff, gg = np.fft.fftn(f)/f.size, np.fft.fftn(g)/g.size
    return np.sum(kernel*np.conj(ff)*gg)

conduction, valence = cell_orbitals()
kernel = coulomb_kernel()

def exchange_matrix(pairs, kern):
    dens = [overlap_density(valence[v], conduction[c]) for c, v in pairs]
    return np.array([[coulomb(a, b, kern) for b in dens] for a in dens])

heavy_pairs = [(0, 0), (1, 1), (0, 1), (1, 0)]   # two bright, two dark
heavy = exchange_matrix(heavy_pairs, kernel)
K = heavy[0, 0].real
assert K > 0
assert np.allclose(heavy, np.diag([K, K, 0, 0]), atol=1e-10*K)
all_pairs = [(c, v) for c in range(2) for v in range(4)]
bulk_levels = np.linalg.eigvalsh(exchange_matrix(all_pairs, kernel))
assert np.allclose(bulk_levels[:5], 0, atol=1e-10*K)
assert np.ptp(bulk_levels[5:]) < 1e-10*K
bulk_to_heavy = K/bulk_levels[-1]
assert abs(bulk_to_heavy - 0.75) < 1e-9
stretched = exchange_matrix(heavy_pairs, coulomb_kernel(1.2))
assert abs(stretched[0, 1]) > 1e-3*K             # bright states now couple
assert np.max(abs(stretched[2:, 2:])) < 1e-10*K  # dark states still unshifted

# ---------- sign check with antisymmetric many-electron states ----------
lower, parity = np.array([[0, 1], [0, 0]]), np.diag([1, -1])
annihilate = []
for site in range(4):
    op = np.eye(1)
    for j in range(4):
        factor = parity if j < site else lower if j == site else np.eye(2)
        op = np.kron(op, factor)
    annihilate.append(op)
create = [a.T for a in annihilate]
orbitals = conduction + valence[:2]
H = np.zeros((16, 16), complex)
for a in range(4):
    for b in range(4):
        left = overlap_density(orbitals[b], orbitals[a])
        for c in range(4):
            for d in range(4):
                right = overlap_density(orbitals[c], orbitals[d])
                value = coulomb(left, right, kernel)
                if abs(value) > 1e-13:
                    H += 0.5*value*(create[a] @ create[c]
                                    @ annihilate[d] @ annihilate[b])
vacuum = np.eye(16)[0]
filled = create[2] @ create[3] @ vacuum
states = np.array([create[c] @ annihilate[2+v] @ filled
                   for c, v in heavy_pairs])
fock = states @ H @ states.T
fock_shifts = np.real(np.diag(fock) - fock[2, 2])
assert np.allclose(fock_shifts, [K, K, 0, 0], atol=1e-9*K)
assert np.max(abs(fock - np.diag(np.diag(fock)))) < 1e-9*K

# ---------- radial solver checked on a 2D atom; separate 3D contact check --
def radial_2d(rho, step, kinetic, potential):
    inner, outer = rho - step/2, rho + step/2
    diagonal = kinetic*(inner + outer)/(rho*step**2) + potential
    off = -kinetic*outer[:-1]/(step**2*np.sqrt(rho[:-1]*rho[1:]))
    e, u = eigh_tridiagonal(diagonal, off, select="i", select_range=(0, 0))
    prob = u[:, 0]**2
    return e[0], prob[0]/(2*np.pi*rho[0]*step), np.sum(prob*rho)

h = 0.005
r = (np.arange(1600) + 0.5)*h
e2d, contact2d, _ = radial_2d(r, h, 1.0, -2/r)
assert abs(e2d + 4) < 0.08 and abs(contact2d*np.pi/8 - 1) < 0.03
h3 = 0.01
r3 = np.arange(1, 2000)*h3
_, u3 = eigh_tridiagonal(2/h3**2 - 2/r3, -np.ones(1998)/h3**2,
                         select="i", select_range=(0, 0))
contact3d = u3[0, 0]**2/(h3*4*np.pi*r3[0]**2)
assert abs(contact3d*np.pi - 1) < 0.03

# ---------- rough typical inputs for a biased GaAs well ----------
width, field_kVcm, epsilon = 22.0, 30.0, 12.9
mass_e, gamma1, gamma2, gamma3 = 0.067, 6.9, 2.1, 2.9
bulk_split_ueV, temperature = 20.0, 0.1
density_cm2, side_um = 2e10, 10.0
photon_eV, kane_eV, refractive = 1.5, 25.0, 3.6
barrier, breakdown_kVcm, biexciton = 200.0, 400.0, 1.0
c0 = sc.hbar**2/(2*sc.m_e)/sc.e*1e21             # hbar^2/(2 m0), meV nm^2
coul = sc.e/(4*np.pi*sc.epsilon_0)*1e12/epsilon  # screened e^2, meV nm
force = field_kVcm*0.1                         # meV/nm
kT = sc.k*temperature/sc.e*1e3
mass_hh_z, mass_lh_z = 1/(gamma1-2*gamma2), 1/(gamma1+2*gamma2)
mass_hh_plane = 1/(gamma1 + gamma2)
mass_total = mass_e + mass_hh_plane
mass_reduced = 1/(1/mass_e + 1/mass_hh_plane)
bulk_reduced = 1/(1/mass_e + gamma1)
bohr = 2*c0/(bulk_reduced*coul)

points = 219
dz = width/(points + 1)
z = np.arange(1, points + 1)*dz
def well_state(mass, slope):
    t = c0/(mass*dz**2)
    e, f = eigh_tridiagonal(2*t + slope*z, -t*np.ones(points-1),
                            select="i", select_range=(0, 0))
    f = f[:, 0]/np.sqrt(dz)
    return e[0], f*np.sign(np.sum(f))

flat_e, flat_f = well_state(mass_e, 0.0)
assert abs(flat_e/(c0*np.pi**2/(mass_e*width**2)) - 1) < 1e-3
assert abs(np.sum(flat_f**4)*dz*width/1.5 - 1) < 1e-3
energy_e, f_e = well_state(mass_e, force)
energy_h, f_h = well_state(mass_hh_z, -force)
energy_l, f_l = well_state(mass_lh_z, -force)
separation = np.sum(z*(f_h**2 - f_e**2))*dz
contact_z = np.sum(f_e**2*f_h**2)*dz
overlap_z = np.sum(f_e*f_h)*dz

lags = np.arange(-(points-1), points)*dz
weights = np.convolve(f_e**2*dz, (f_h**2*dz)[::-1])
assert abs(np.sum(weights*lags) + separation) < 1e-8
step = 0.2
rho = (np.arange(1500) + 0.5)*step
potential = -coul*np.sum(weights/np.sqrt(rho[:, None]**2 + lags**2), axis=1)
exciton_E, phi0_sq, radius = radial_2d(rho, step, c0/mass_reduced, potential)
enhancement = phi0_sq*contact_z*np.pi*bohr**3
Delta = bulk_to_heavy*bulk_split_ueV*1e-3*enhancement
x = Delta/kT

# ---------- interactions: projector against determinant, then minima ------
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
singlet = np.eye(4)/4 - sum(np.kron(p, p) for p in pauli)/4
projector = singlet.reshape(2, 2, 2, 2)
rng = np.random.default_rng(4)
def singlet_weight(psi):
    pair = np.einsum("ab,cd->acbd", psi, psi)    # e1,e2,h1,h2
    image = np.einsum("acij,bdkl,ijkl->acbd", projector, projector, pair)
    return np.real(np.vdot(pair, image))
for _ in range(10):
    psi = rng.normal(size=(2, 2)) + 1j*rng.normal(size=(2, 2))
    assert abs(singlet_weight(psi) - abs(np.linalg.det(psi))**2) < 1e-10

def unpack(v):
    psi = (v[:4] + 1j*v[4:]).reshape(2, 2)
    return psi/np.linalg.norm(psi)
def bright_fraction(psi):
    return abs(psi[0, 1])**2 + abs(psi[1, 0])**2
spin_minima = []
for coupling in (-20.0, 20.0):                 # in units of Delta
    def spin_energy(v):
        psi = unpack(v)
        return coupling*singlet_weight(psi) + bright_fraction(psi)
    trials = [minimize(spin_energy, rng.normal(size=8)) for _ in range(8)]
    best = min(trials, key=lambda trial: trial.fun)
    fraction = bright_fraction(unpack(best.x))
    assert abs(best.fun - min(0, coupling/4)) < 1e-5 and fraction < 1e-4
    spin_minima.append(best.fun)

# ---------- finite square: explicit sums over plane waves ----------
side = side_um*1e3
density = density_cm2*1e-14
number = density*side**2
level_unit = c0/mass_total*(2*np.pi/side)**2
nmax = int(np.sqrt(40*kT/level_unit)) + 2
grid = np.arange(-nmax, nmax + 1)
kinetic = level_unit*(grid[:, None]**2 + grid[None, :]**2)/kT
def populations(minus_mu):
    dark = 2*np.sum(1/np.expm1(kinetic + minus_mu))
    bright = 2*np.sum(1/np.expm1(kinetic + x + minus_mu))
    return dark, bright
log_mu = brentq(lambda q: sum(populations(np.exp(q))) - number, -25, 4)
minus_mu = np.exp(log_mu)
dark_all, bright_all = populations(minus_mu)
dark_zero = 2/np.expm1(minus_mu)
bright_zero = 2/np.expm1(x + minus_mu)
lambda_sq = 4*np.pi*c0/(mass_total*kT)
bright_formula = -2*side**2/lambda_sq*np.log(-np.expm1(-x - minus_mu))
assert abs(bright_formula/bright_all - 1) < 0.01
assert bright_zero < 0.01*dark_zero

condensed = int(round(dark_zero + bright_zero))
nb = np.arange(condensed + 1)
spin_weights = (nb + 1.0)*(condensed - nb + 1.0)*np.exp(-x*nb)
mean_bright = np.sum(nb*spin_weights)/np.sum(spin_weights)
bright_limit = 2/np.expm1(x)
assert abs(mean_bright/bright_limit - 1) < 0.01
classical_fraction = 1/(1 + np.exp(x))

# ---------- light coupling, from an integral over photon modes ----------
def static_mode(q):
    return 1/(np.pi*(1 + q*q))
assert abs(quad(static_mode, 0, np.inf)[0] - 0.5) < 1e-7
eta = 0.05
def photon_mode(q):
    return np.imag(1/(q*q - 1 - 1j*eta))/np.pi
mode_sum = (quad(photon_mode, 0, 5, points=[1], limit=200)[0]
            + quad(photon_mode, 5, np.inf)[0])
assert abs(mode_sum - 0.5) < 0.01               # residual from finite eta
k_light = refractive*photon_eV*sc.e/(sc.hbar*sc.c)*1e-9
dipole_sq = c0*1e-3*kane_eV/photon_eV**2
half_width = 2*np.pi*coul*dipole_sq*phi0_sq*overlap_z**2*k_light
lifetime_ps = sc.hbar/(2*half_width*1e-3*sc.e)*1e12

# ---------- sizes of other neglected effects ----------
cone_kinetic = c0*k_light**2/mass_total
dipole_shift = 4*np.pi*coul*separation*density
pair_repulsion = 2*coul*(1/radius - 1/np.hypot(radius, separation))
hl_split = energy_l - energy_h
mix_same = np.sqrt(3)*gamma2*c0/radius**2*abs(np.sum(f_l*f_h)*dz)
derivative = abs(np.sum(f_l*np.gradient(f_h, dz))*dz)
mix_cross = 2*np.sqrt(3)*gamma3*c0/radius*derivative
light_weight = (mix_same**2 + mix_cross**2)/hl_split**2
wkb = 4/3*(barrier-energy_e)**1.5/(np.sqrt(c0/mass_e)*force)
field_reorder = Delta*1e-3*sc.e/sc.physical_constants["Bohr magneton"][0]

def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())
show("Well width (input)", width, "nm")
show("Bias field (input)", field_kVcm, "kV/cm")
show("Relative permittivity (rough input)", epsilon)
show("Electron mass (rough input)", mass_e, "m0")
print("Luttinger parameters (rough inputs):", gamma1, gamma2, gamma3)
show("Bulk exchange splitting (rough input)", bulk_split_ueV, "ueV")
show("Temperature (input)", temperature, "K")
show("Exciton density (input)", density_cm2, "cm^-2")
show("Square side (input)", side_um, "um")
show("Heavy-hole / bulk bright exchange factor", bulk_to_heavy)
show("Stretched-cell bright coupling / K", abs(stretched[0, 1])/K)
show("Total in-plane exciton mass", mass_total, "m0")
show("Bulk exciton Bohr radius", bohr, "nm")
show("Electron-hole separation", separation, "nm")
show("Well contact integral", contact_z, "nm^-1")
show("Electron-hole envelope overlap", overlap_z)
show("Exciton binding energy in well", -exciton_E, "meV")
show("Mean in-plane electron-hole distance", radius, "nm")
show("In-plane contact density", phi0_sq, "nm^-2")
show("Contact density well / bulk", enhancement)
show("Bright-dark splitting Delta", Delta*1e3, "ueV")
show("Thermal energy kT", kT*1e3, "ueV")
show("Delta / kT", x)
show("Spin energy minimum, coupling -20", spin_minima[0], "Delta")
show("Spin energy minimum, coupling +20", spin_minima[1], "Delta")
show("Total excitons", number)
show("Minus chemical potential / kT", minus_mu)
show("Dark excitons, all momenta", dark_all)
show("Bright excitons, all momenta", bright_all)
show("Bright excitons from logarithm formula", bright_formula)
show("Dark excitons at zero momentum", dark_zero)
show("Bright excitons at zero momentum", bright_zero)
show("Dark condensate fraction of all excitons", dark_zero/number)
show("Mean bright number from spin-state count", mean_bright)
show("Large-number limit of that mean", bright_limit)
show("Bright fraction if distinguishable", classical_fraction)
show("Photon energy (rough input)", photon_eV, "eV")
show("Kane energy (rough input)", kane_eV, "eV")
show("Refractive index (rough input)", refractive)
show("Bright radiative half-width", half_width*1e3, "ueV")
show("Bright radiative lifetime", lifetime_ps, "ps")
show("Kinetic energy at light cone", cone_kinetic*1e3, "ueV")
show("Dipolar mean-field shift (capacitor estimate)", dipole_shift, "meV")
show("Biexciton binding without bias (rough input)", biexciton, "meV")
show("Dipole repulsion at mean radius", pair_repulsion, "meV")
show("Diluteness n/|phi(0)|^2", density/phi0_sq)
show("Heavy-light hole splitting", hl_split, "meV")
show("Light-hole weight (estimate)", light_weight)
show("Electron barrier (rough input)", barrier, "meV")
show("Electron tunnelling exponent", wkb)
show("Breakdown field (rough input)", breakdown_kVcm, "kV/cm")
show("Bias / breakdown field", field_kVcm/breakdown_kVcm)
show("Magnetic field with muB*B = Delta", field_reorder, "T")
print("PASS")
```

Printed output:

```
Well width (input): 22 nm
Bias field (input): 30 kV/cm
Relative permittivity (rough input): 12.9
Electron mass (rough input): 0.067 m0
Luttinger parameters (rough inputs): 6.9 2.1 2.9
Bulk exchange splitting (rough input): 20 ueV
Temperature (input): 0.1 K
Exciton density (input): 2e+10 cm^-2
Square side (input): 10 um
Heavy-hole / bulk bright exchange factor: 0.75
Stretched-cell bright coupling / K: 0.19087
Total in-plane exciton mass: 0.17811 m0
Bulk exciton Bohr radius: 14.899 nm
Electron-hole separation: 8.366 nm
Well contact integral: 0.015823 nm^-1
Electron-hole envelope overlap: 0.42764
Exciton binding energy in well: 4.5988 meV
Mean in-plane electron-hole distance: 18.465 nm
In-plane contact density: 0.0010874 nm^-2
Contact density well / bulk: 0.17877
Bright-dark splitting Delta: 2.6815 ueV
Thermal energy kT: 8.6173 ueV
Delta / kT: 0.31118
Spin energy minimum, coupling -20: -5 Delta
Spin energy minimum, coupling +20: 8.1389e-12 Delta
Total excitons: 20000
Minus chemical potential / kT: 0.00012757
Dark excitons, all momenta: 19155
Bright excitons, all momenta: 845.42
Bright excitons from logarithm formula: 845.42
Dark excitons at zero momentum: 15676
Bright excitons at zero momentum: 5.4764
Dark condensate fraction of all excitons: 0.78381
Mean bright number from spin-state count: 5.4777
Large-number limit of that mean: 5.479
Bright fraction if distinguishable: 0.42283
Photon energy (rough input): 1.5 eV
Kane energy (rough input): 25 eV
Refractive index (rough input): 3.6
Bright radiative half-width: 1.6158 ueV
Bright radiative lifetime: 203.68 ps
Kinetic energy at light cone: 160.19 ueV
Dipolar mean-field shift (capacitor estimate): 2.347 meV
Biexciton binding without bias (rough input): 1 meV
Dipole repulsion at mean radius: 1.0776 meV
Diluteness n/|phi(0)|^2: 0.18392
Heavy-light hole splitting: 13.866 meV
Light-hole weight (estimate): 0.012242
Electron barrier (rough input): 200 meV
Electron tunnelling exponent: 37.454
Breakdown field (rough input): 400 kV/cm
Bias / breakdown field: 0.075
Magnetic field with muB*B = Delta: 0.046326 T
PASS
```
